# The Fraction of Small Transistors Without a Pumpable Interface Trap

## Problem

An n-channel silicon transistor has a thermally grown SiO2 gate oxide and a gate of 100 nm by 100 nm. Interface traps lie at random, and those that charge pumping can detect average $D=10^{10}\ \mathrm{cm^{-2}}$ over a large surface.

(a) What fraction of such transistors contains no trap to pump?

(b) What currents are expected at a pumping frequency of 1 MHz, and how well can $D$ be found by counting the empty transistors among 100?

(c) How does the answer to (a) change if the density varies from place to place, or if $D$ counts all traps in the band gap instead of the pumpable ones?

In charge pumping, gate pulses drive the silicon surface back and forth between inversion, where electrons are plentiful, and accumulation, where holes are plentiful. A trap captures an electron supplied by the source and drain, then a hole supplied by the substrate. The two recombine, and one electronic charge has passed through the device. A trap is called pumpable if it completes this exchange in each cycle.

"At random" means two things here: each trap is equally likely to lie anywhere on the surface, and the position of one trap does not influence that of another. Traps are treated as points, and a gate counts those lying within its area $A$.

## First estimate by scaling

The gate area is

$$A=(0.1\ \mathrm{\mu m})^2=0.01\ \mathrm{\mu m^2}=10^{-10}\ \mathrm{cm^2}.$$

The only dimensionless number that can be formed from $D$ and $A$ is a function of their product,

$$m=DA=10^{10}\times10^{-10}=1,$$

which is the mean number of traps per gate. The empty fraction $P(0)$ can therefore depend on $m$ alone. It must be near one for $m\ll1$ and near zero for $m\gg1$. This gate lies at the crossover, so a fraction of some tens of percent is expected.

A sharper estimate comes from cutting the gate into halves, each with mean $\mu=1/2$. An occupied half contains at least one trap, so the fraction of occupied halves cannot exceed the mean $\mu$. A half is thus empty with probability at least $1-\mu=1/2$. On a large surface with very many traps, finding one half empty says almost nothing about the other. The whole gate is empty when both halves are, so

$$P(0)\ge\left(\frac12\right)^2=\frac14 .$$

The inequality arises because a half with two traps is counted twice in the mean. Using $1-\mu$ as an approximation for each half gives the first estimate: about 25 percent, erring on the low side.

## Exact solution for random traps

### The empty fraction

Let $N$ traps be thrown on a surface of area $S$, with $N=DS$. One trap falls under a chosen gate with probability

$$\frac{A}{S}=\frac{DA}{DS}=\frac{m}{N},$$

and misses it with probability $1-m/N$. The gate is empty if all $N$ traps miss. Since their positions are independent, the probabilities multiply:

$$P(0)=\left(1-\frac{m}{N}\right)^N .$$

To find the value for a large surface, take the logarithm and use $\ln(1-x)=-x-x^2/2-\dots$ with $x=m/N$:

$$\ln P(0)=N\ln\left(1-\frac mN\right)=-m-\frac{m^2}{2N}-\dots$$

All terms after the first vanish as $N$ grows at fixed $D$ and $A$. Hence

$$P(0)=e^{-m}=e^{-DA}.$$

For $m=1$ this is $1/e=0.368$: **about 37 percent of the transistors contain no pumpable trap**.

The second term of the logarithm shows how large the surface must be. For a finite number of traps the result lies below $e^{-m}$ by a relative amount of about $m^2/(2N)$. With $m=1$, the product gives 0.349 for $N=10$, 0.366 for $N=100$ and 0.3679 for $N=10^4$. One square centimetre carries $10^{10}$ traps, so the correction is then negligible.

The limits agree with the scaling argument. If the gate area were a hundred times smaller, $m$ would be 0.01 and $P(0)\approx1-m$, or about 99 percent. If it were a hundred times larger, $m$ would be 100 and $P(0)=e^{-100}$: an empty gate would practically never be met.

### Gates with one or more traps

For exactly $k$ traps, choose which $k$ of the $N$ traps hit the gate, and let the others miss:

$$P(k)=\frac{N(N-1)\cdots(N-k+1)}{k!}\left(\frac mN\right)^k\left(1-\frac mN\right)^{N-k}.$$

Regrouping the factors gives

$$P(k)=\frac{m^k}{k!}\;\frac{N(N-1)\cdots(N-k+1)}{N^k}\left(1-\frac mN\right)^N\left(1-\frac mN\right)^{-k}.$$

At fixed $k$ and large $N$, the second fraction tends to one, because each of its $k$ factors does. The last bracket also tends to one, and the one before it tends to $e^{-m}$. The result is the Poisson distribution,

$$P(k)=\frac{m^k}{k!}e^{-m}.$$

Its mean is indeed $m$: in $\sum_k kP(k)$ the factor $k$ cancels against $k!$, leaving $m e^{-m}\sum_{k\ge1}m^{k-1}/(k-1)!=m e^{-m}e^{m}=m$.

For $m=1$, $P(1)=P(0)=0.368$. A gate with one trap is as common as an empty one. Two traps occur in 18.4 percent of gates, and three or more in 8.0 percent.

A direct count illustrates these fractions. Four million points were thrown at random on a surface carrying 160000 separated gates, at the density of the problem. The fractions with zero, one and two traps were 0.3681, 0.3678 and 0.1851. For a probability near 0.368, the statistical standard deviation of such a fraction is $\sqrt{0.368\times0.632/160000}=0.0012$. For two traps it is about 0.0010, so the count lies a little more than one standard deviation above the predicted 0.1839.

The occupied gates carry all the traps but form only a fraction $1-e^{-m}$ of the devices. Their mean number of traps is therefore

$$\frac{m}{1-e^{-m}}=\frac{1}{1-0.368}=1.58 .$$

A transistor selected because it shows a signal thus holds more traps, on average, than one picked blindly.

### Current and the density found by counting

A trap that passes one electronic charge $q$ in each cycle of frequency $f$ gives the current

$$I_1=qf=(1.602\times10^{-19}\ \mathrm{C})(10^6\ \mathrm{s^{-1}})=0.160\ \mathrm{pA}.$$

Averaged over all gates the current is $qfDA$, which for $m=1$ is also 0.160 pA. Individual devices do not all show this average. If every trap passes either one charge in each cycle or none, 37 percent give no trap current, 37 percent give 0.160 pA, and the rest give higher multiples. Traps near the energy limits derived below pass a charge in only some of the cycles and give smaller average currents. At a given density of defects, a defect that passed two charges per cycle would alter the currents but not the fraction of empty gates. If instead $D$ is deduced from the current of a large device as $I/(qfA)$, such defects are only half as numerous as $D$ suggests, and the empty fraction is $e^{-1/2}=0.61$.

Suppose now that $n$ gates are tested. To treat them as independent, consider two separate gates. A trap misses both with probability $1-2m/N$, so both are empty with probability

$$\left(1-\frac{2m}{N}\right)^N\to e^{-2m}=P(0)^2 .$$

This is the product required for independence. Assign to each gate the number 1 if it is empty and 0 otherwise. Since $1^2=1$ and $0^2=0$, the mean square equals the mean, $P(0)$, and the variance is $P(0)-P(0)^2$. Variances of independent numbers add, so the number of empty gates has standard deviation

$$\sigma=\sqrt{nP(0)[1-P(0)]}.$$

For $n=100$ one expects $36.8\pm4.8$ empty gates. When the 160000 simulated gates were divided into batches of 100, the scatter between batches was 4.79, against 4.82 from the formula.

Inverting $P(0)=e^{-DA}$ gives a way to measure the density without using the size of the current:

$$D=-\frac{\ln P(0)}{A}.$$

A small error $\delta P$ in the empty fraction changes $m=-\ln P(0)$ by $-\delta P/P(0)$. With 100 gates, one standard deviation in the fraction is 0.048, so the error in $m$ is about $0.048/0.368=0.13$. Since $m=1$, the density is found to about 13 percent. This assumes that each device is correctly classed as empty or occupied, and that the effective area is known.

### Density that is not uniform

The average density alone does not fix the empty fraction. If the traps formed a square grid with a spacing of 100 nm, aligned with the gate edges, each gate would hold one trap and none would be empty. The density would still be $10^{10}\ \mathrm{cm^{-2}}$. The 37 percent is a consequence of random placement.

Density variations between devices act in the other direction. Let half of the gates lie where the density is $0.5D$ and half where it is $1.5D$, with random placement in each region. The overall mean is still $m$, but

$$P(0)=\frac12\left(e^{-m/2}+e^{-3m/2}\right)
=e^{-m}\,\frac{e^{m/2}+e^{-m/2}}2=e^{-m}\cosh\frac m2 .$$

For $m=1$ this is 0.415. The sparse region gains more empty gates than the dense region loses.

This direction is general for such variations. The curve $e^{-x}$ lies on or above its tangent at $x=m$:

$$e^{-x}\ge e^{-m}[1-(x-m)].$$

Let $x$ be the local mean for a gate, and average over all gates. The average of $x-m$ is zero, so the average of $e^{-x}$ is at least $e^{-m}$. If traps are placed independently once the local density is given, uneven density between gates cannot reduce the empty fraction below 37 percent at the same overall mean.

### Which traps count

Charge pumping does not reach the whole band gap. A trap near the conduction band can return its electron to that band before holes arrive; a trap near the valence band can lose its hole before electrons arrive. Neither then transfers a net charge.

To find the limits, let $E$ be the trap energy measured from midgap, where the intrinsic level is taken to lie. Let $s$ be the capture cross-section, $v$ the thermal speed, $n$ the electron density and $n_i$ the intrinsic density. An empty trap captures electrons at the rate $svn$. In equilibrium, a fraction $F$ of traps is filled, and emission balances capture:

$$e_nF=svn(1-F).$$

With the Fermi level at $E_F$, and leaving out level degeneracy, $(1-F)/F=e^{(E-E_F)/kT}$. For a nondegenerate semiconductor $n=n_ie^{E_F/kT}$. Multiplying the two factors cancels $E_F$:

$$e_n=svn\,\frac{1-F}{F}=svn_i\,e^{E/kT}.$$

This emission rate is assumed to hold during the pulse edge as well. Emission matters while the gate voltage passes between threshold and flat band, when neither carrier is plentiful. Take a pulse amplitude of 2.0 V, an edge time of 100 ns and a difference of 1.0 V between threshold and flat band. The available time is

$$t=100\ \mathrm{ns}\times\frac{1.0}{2.0}=50\ \mathrm{ns}.$$

The upper limit of the window is placed where $e_nt=1$, which gives $E_+=-kT\ln(svn_it)$. With equal capture parameters and edge times for holes, the lower limit is $-E_+$. The window width is

$$W=-2kT\ln(svn_it).$$

Rough typical values at 300 K are $s=10^{-15}\ \mathrm{cm^2}$, $v=10^7\ \mathrm{cm/s}$ and $n_i=10^{10}\ \mathrm{cm^{-3}}$. Then $svn_it=5\times10^{-6}$, whose logarithm is $-12.2$, and

$$W=2\times0.02585\ \mathrm{eV}\times12.2=0.63\ \mathrm{eV}.$$

The limits are not sharp. A trap keeps its electron through the falling edge with probability $x_n=e^{-e_nt}$, and its hole through the rising edge with a corresponding probability $x_p$. The channel supplies an electron with probability $x_p$ and gets one back with probability $1-x_n$. The net number transferred per cycle is therefore $x_p-(1-x_n)=x_n+x_p-1$. Integrated over the gap, this gives an effective width of 0.60 eV, 5 percent below the sharp-edge value. To see why, write $u=(E-E_+)/kT$, so that $e_nt=e^u$ and $x_n=e^{-e^u}$. Compared with a sharp edge, the gradual one loses $kT\int_{-\infty}^0(1-e^{-e^u})\,du=0.80\,kT$ inside the limit and gains $kT\int_0^\infty e^{-e^u}\,du=0.22\,kT$ outside it. Each edge therefore moves inward by $0.58\,kT$, and the two together narrow the window by 0.03 eV.

Suppose that $D$ counts all traps in a gap of $E_g=1.12$ eV, spread evenly in energy and independently of position. A trap then lies under the gate and inside the window with probability $(m/N)(W/E_g)$. The derivation of the empty fraction applies with $m$ replaced by

$$m'=m\frac W{E_g}=\frac{0.631}{1.12}=0.563,$$

and $P(0)=e^{-0.563}=0.57$. With sharp energy limits, the answer becomes 57 percent. A trap at the sharp limit passes a charge in a fraction $e^{-1}=0.37$ of the cycles, so this figure already counts some partly pumped traps, and it depends on the smallest signal accepted. If a trap counts when it passes at least a fraction $\theta$ of a charge per cycle, the limit lies at $u=\ln(-\ln\theta)$. For $\theta=0.1$, 0.5 and 0.9 the window is 0.67, 0.61 and 0.51 eV, and the empty fraction is 55, 58 and 63 percent. The figure also depends on the rough inputs: $s=10^{-16}$ or $10^{-14}\ \mathrm{cm^2}$ gives 51 or 63 percent. Real interface trap densities are usually not flat in energy; a density rising as a hyperbolic cosine to three times its midgap value at the band edges would give 66 percent. The statement about 37 percent thus requires $D$ to be the density of pumpable traps.

## Comparison of the estimate with the solution

The estimate from two halves was 25 percent; the exact result is 36.8 percent. The estimate is low by about a third of the exact value. Cutting the gate into $j$ equal parts instead of two gives

$$P(0)\approx\left(1-\frac mj\right)^j,$$

the same expression as the exact product, with parts of a gate in place of traps. Ten parts give 0.349 and a hundred give 0.366. The error shrinks because two traps seldom share a very small part, so its probability of being occupied approaches its mean. Scaling identifies $m$ and the crossover; independence supplies the exponential.

For a real transistor, the chosen density is a rough value for a well-passivated thermal oxide, and the gate and pulse values are within ordinary experimental ranges. The uniform model is an idealization. Reading $D$ as all traps in the gap moved the result from 37 to 57 percent, more than any of the changes listed below. Each of the following changes is made alone, starting from 10¹⁰ pumpable traps per square centimetre at 300 K:

- **Effective area.** If the channel is 10 percent shorter than drawn, $m=0.9$ and the empty fraction is 41 percent.
- **Temperature.** At 85 °C, with the pulses, the gap, the cross-section and the difference between threshold and flat band all held fixed, the larger $n_i$ speeds up emission. The size of the logarithm falls from 12.2 to about 8.3, which outweighs the larger $kT$, and the window narrows to 0.51 eV. For traps spread evenly in energy, $m=0.815$ and the empty fraction is 44 percent. This takes $n_i\propto T^{3/2}e^{-E_g/2kT}$, a factor of 44 larger than at 300 K, and $v\propto T^{1/2}$. The gap of real silicon narrows on heating, so $n_i$ rises by a factor nearer 60; the window is then about 0.50 eV and the empty fraction 45 to 46 percent.
- **Surface sites.** About 68000 silicon surface sites lie under the gate, counting two per squared lattice constant. Allowing at most one trap per site lowers the result by a relative $7\times10^{-6}$.
- **Filling time.** For a rough channel density of $10^{18}\ \mathrm{cm^{-3}}$, capture takes $1/(svn)=0.10$ ns. The half period is 500 ns, so incomplete electron filling is negligible.

Detection is a separate matter. A gate tunnelling current density of

$$\frac{qf}{A}=\frac{1.60\times10^{-13}\ \mathrm A}{10^{-10}\ \mathrm{cm^2}}=1.6\times10^{-3}\ \mathrm{A/cm^2}$$

would equal the current of one trap. Tunnelling rises steeply as the oxide is thinned, so in a thin oxide it must be subtracted before a device can be called empty. It can hide a trap or imitate one. The calculation also assumes that the number of traps stays fixed during the measurement, whereas prolonged tunnelling stress can create new ones. The values used here are collected in the numerical output.

## Table of computed values

```
Trap density: 1.0e+10 cm^-2
Gate side: 100 nm
Gate area: 0.010 um^2 = 1.0e-10 cm^2
Mean traps per gate: 1.000
Empty fraction, formula: 0.3679 = 36.8 percent
Gates and traps simulated: 160000, 4000000
Fraction with 0 traps: formula 0.3679, counted 0.3681
Fraction with 1 traps: formula 0.3679, counted 0.3678
Fraction with 2 traps: formula 0.1839, counted 0.1851
Fraction with 3 or more, formula: 0.0803
Empty fraction, N = 10 traps thrown: 0.34868
Empty fraction, N = 100 traps thrown: 0.36603
Empty fraction, N = 10000 traps thrown: 0.36786
Mean traps in occupied gates: formula 1.582, counted 1.579
Density from counted empty gates: 9.995e+09 cm^-2
Empty gates expected in 100: 36.8
Standard deviation: formula 4.82, counted 4.79
Empty fraction, regular grid: 0.0000
Empty fraction, densities 0.5D and 1.5D: formula 0.4148, counted 0.4149
Pump frequency: 1.0 MHz
Current of one trap: 0.160 pA
Silicon gap, rough: 1.12 eV
Intrinsic density at 300 K, rough: 1.0e+10 cm^-3
Capture cross-section, rough: 1.0e-15 cm^2
Thermal speed at 300 K, rough: 1.0e+07 cm/s
Pulse edge time: 100 ns
Threshold minus flat band: 1.0 V
Pulse amplitude: 2.0 V
Emission time: 50 ns
kT at 300 K: 0.02585 eV
Window at 300 K: sharp 0.631 eV, integrated 0.601 eV
Mean pumpable traps if D covers whole gap: 0.563
Empty fraction if D covers whole gap: formula 0.5692, counted 0.5701
Window at 85 C: sharp 0.514 eV, integrated 0.479 eV
Mean pumpable traps at 85 C (1 at 300 K): 0.815
Empty fraction at 85 C: 0.4426
Empty fraction, channel 10 percent shorter: 0.4066
Silicon surface sites under gate: 6.781e+04
Relative change from finite sites: 7.4e-06
Channel electron density, rough: 1.0e+18 cm^-3
Capture time: 0.10 ns
Half period: 500 ns
Leakage equal to one trap: 1.60e-03 A/cm^2
```
